Local Stress Exponent of Garofalo Creep from Stress and from Rate

## 1. Stress as the controlled quantity

In a model solder joint at 353 K, raising the stress from 5 to 10 MPa multiplies the steady creep rate by 40. Raising it from 20 to 40 MPa, at the same temperature, multiplies the rate by about 620. The stress doubles in both cases. A power law with exponent 5 would give a factor 2⁵ = 32 each time, which is about 20 percent below the first result and roughly a twentieth of the second.

Creep is slow plastic flow under a sustained stress. After a load is applied, the strain rate usually changes for a while before settling to a nearly steady value. That steady value is the quantity treated here. Let r be its magnitude and σ the magnitude of a uniaxial stress, with σ > 0. Garofalo's law is

r = A (sinh x)ⁿ exp(−Q/τ), x = ασ.

The constant α is an inverse stress, so x is a pure number, the scaled stress. The prefactor A is a strain rate, n is a positive number that need not be an integer, and Q is an activation energy. The temperature T enters through the energy τ = k_B T, where k_B is Boltzmann's constant. All four parameters A, α, n and Q are positive and are taken not to depend on stress or temperature. The law is an empirical description of steady flow, and what follows are consequences of that description.

In atomic units Q and τ would be measured in hartree and stress in hartree per cubic bohr. The law is dimensionally consistent, so the algebra has the same form in any consistent set of units. The numbers below use eV for energies and MPa for stresses.

The example has n = 5, α = 0.06 per MPa, A = 1000 per second, Q = 0.6 eV and T = 353 K, for which τ = 0.03042 eV. These are round inputs in the rough regime of a tin-silver solder in a warm package, and are not a fit to one alloy. They give the following values, where m is the local stress exponent defined next.

σ = 5 MPa: x = 0.30, r = 7.11 × 10⁻⁹ per second, m = 5.15
σ = 10 MPa: x = 0.60, r = 2.84 × 10⁻⁷ per second, m = 5.59
σ = 20 MPa: x = 1.20, r = 2.13 × 10⁻⁵ per second, m = 7.20
σ = 30 MPa: x = 1.80, r = 5.99 × 10⁻⁴ per second, m = 9.51
σ = 40 MPa: x = 2.40, r = 1.33 × 10⁻² per second, m = 12.20

The local stress exponent is the slope of the creep curve on logarithmic axes at fixed temperature:

m(σ) = (∂ ln r/∂ ln σ)_T.

The logarithms are understood to act on r and σ divided by fixed reference units. Changing those units adds constants to the logarithms and leaves the slope alone. For a small change of stress δσ, the definition says that δr/r ≈ m δσ/σ. The exponent thus converts a small fractional change of stress into a fractional change of rate.

Two simple laws show how to read m. If r = Cσᵖ, with C and p constant, then ln r = ln C + p ln σ and m = p. If r = C exp(βσ), with β constant, then ln r = ln C + βσ. Because d ln σ = dσ/σ, differentiation with respect to ln σ is the same as σ times differentiation with respect to σ, and m = βσ. A constant m therefore marks a power law, and an m proportional to stress marks an exponential law.

For the first derivation, take the logarithm of Garofalo's law. Since x > 0, sinh x is positive and its logarithm is real:

ln r = ln A + n ln sinh x − Q/τ.

At fixed temperature the first and last terms do not change with stress. The middle term depends on stress through x. From x = ασ with α constant, dx = α dσ, and division by x = ασ gives

dx/x = dσ/σ = d ln σ.

The factor α has cancelled. The derivative with respect to ln σ is consequently x times the derivative with respect to x:

m = x d(n ln sinh x)/dx.

The hyperbolic functions are sinh x = (eˣ − e⁻ˣ)/2 and cosh x = (eˣ + e⁻ˣ)/2. Differentiating the first reverses the sign of its second term and gives the second, so d sinh x/dx = cosh x. The chain rule for the logarithm then gives

d ln sinh x/dx = cosh x/sinh x = coth x,

and hence

m = n x coth x.

This is the required result, and no approximation has been made within the stated law. At 20 MPa, x = 0.06 × 20 = 1.20 and coth 1.20 = 1.1995, so m = 5 × 1.20 × 1.1995 = 7.20. A stress increase of 1 percent at this point raises the rate by about 7.2 percent, to first order.

The formula was tested against numerical differentiation of the rate law at 25 values of x from 0.02 to 10. The relative difference was below 10⁻¹⁰ at every point.

The doubling of stress can be treated without a small-change approximation. At fixed temperature the factors A and exp(−Q/τ) cancel from a ratio of rates, and sinh 2x = 2 sinh x cosh x. Therefore

r(2σ)/r(σ) = (sinh 2x/sinh x)ⁿ = (2 cosh x)ⁿ.

For the step from 5 to 10 MPa, x starts at 0.30, and (2 cosh 0.30)⁵ = (2.091)⁵ ≈ 40. For the step from 20 to 40 MPa, x starts at 1.20, and (2 cosh 1.20)⁵ = (3.621)⁵ ≈ 623. The opening contrast comes from the growth of cosh x. As x tends to zero, the factor returns to 2ⁿ = 32.

The low-stress limit follows from the series

sinh x = x + x³/6 + …, cosh x = 1 + x²/2 + ….

Dividing numerator and denominator by x where needed,

x coth x = cosh x/(sinh x/x) = (1 + x²/2 + …)/(1 + x²/6 + …).

To order x², the reciprocal of the denominator is 1 − x²/6. Multiplication gives 1 + x²/2 − x²/6 = 1 + x²/3, so

m = n [1 + x²/3 + O(x⁴)].

For x ≪ 1 the exponent tends to n. The corresponding power-law rate is obtained by replacing sinh x with x:

r_power = A xⁿ exp(−Q/τ) = A αⁿ σⁿ exp(−Q/τ).

Its relation to the full rate is

r/r_power = (sinh x/x)ⁿ = (1 + x²/6 + …)ⁿ = 1 + n x²/6 + O(x⁴).

The exponent and the rate both approach their power-law forms with corrections of order x², but the coefficients differ unless n = 2. The leading relative correction is x²/3 for the exponent and n x²/6 for the rate. The second is n/2 times the first, which is 2.5 times for n = 5. In the example the full rate is 10 percent above r_power at 5.65 MPa, whereas m is 10 percent above n at 9.22 MPa. A slope that still looks close to 5 does not guarantee that the power-law rate is accurate to the same fraction.

At high stress it is convenient to multiply the numerator and denominator of coth x by e⁻ˣ:

coth x = (1 + e⁻²ˣ)/(1 − e⁻²ˣ) = 1 + 2e⁻²ˣ/(1 − e⁻²ˣ).

The last fraction is small for x ≫ 1, and its leading term is 2e⁻²ˣ. Thus

m = n x [1 + 2e⁻²ˣ + O(e⁻⁴ˣ)].

The limiting form is m → n x = nασ. This is proportional to stress, the mark of exponential creep found above, with β = nα. The rate itself shows the same thing. Factoring eˣ/2 out of sinh x gives

sinh x = (eˣ/2)(1 − e⁻²ˣ),

and raising this to the power n gives

r = r_exp (1 − e⁻²ˣ)ⁿ, r_exp = A 2⁻ⁿ exp(nασ − Q/τ).

When e⁻²ˣ and n e⁻²ˣ are both small, the ratio r/r_exp is 1 − n e⁻²ˣ to leading order. The factor 2⁻ⁿ comes from the one half in the definition of sinh. It changes the rate by a constant factor and has no effect on m.

In the example the full rate is 10 percent below r_exp at 32.25 MPa. The exponent is 10 percent above n x at the lower stress of 25.37 MPa. At 40 MPa, n x = 12.0 and m = 12.2, so the exponential form of the exponent is then good to about 2 percent. Both rate ratios, (sinh x/x)ⁿ and (1 − e⁻²ˣ)ⁿ, increase with x. Between about 6 and 32 MPa, therefore, neither limiting rate is within 10 percent of the full rate, measured relative to the limiting rate.

The exponent can also be bounded at every positive x. Subtract x from x coth x and use the exponential form of coth x:

x coth x − x = 2x e⁻²ˣ/(1 − e⁻²ˣ) = 2x/(e²ˣ − 1).

The last step multiplies numerator and denominator by e²ˣ. Since the exponential series has positive terms for x > 0, e²ˣ − 1 > 2x. The difference is therefore positive and less than 1, which means x < m/n < 1 + x.

A second lower bound comes from g(x) = x cosh x − sinh x. It vanishes at x = 0, and its derivative is cosh x + x sinh x − cosh x = x sinh x, which is positive for x > 0. Hence x cosh x > sinh x, or x coth x > 1. Together,

max(1, x) < m/n < 1 + x.

The two limiting exponents n and n x are thus both lower bounds, and the true exponent lies above the larger of them.

How fast the exponent changes follows from one more logarithmic derivative. Write ln m = ln n + ln x + ln cosh x − ln sinh x. Multiplying each derivative by x gives

d ln m/d ln x = 1 + x tanh x − x coth x.

Over the common denominator sinh x cosh x, the last two terms become x(sinh²x − cosh²x)/(sinh x cosh x). The identity cosh²x − sinh²x = 1 and the double-angle formula then give

d ln m/d ln x = 1 − x/(sinh x cosh x) = 1 − 2x/sinh 2x.

Because sinh y > y for y > 0, this is positive. The exponent rises with stress throughout the model, and the curve of ln r against ln σ is convex. A tangent to a strictly convex curve lies below it except at the point of contact.

This has a consequence for accelerated testing. Suppose that the rate and local exponent are found at 30 MPa and then used as a power law at 5 MPa, with temperature held at 353 K. The extrapolated rate is

5.99 × 10⁻⁴ × (5/30)^9.506 = 2.4 × 10⁻¹¹ per second.

The full law gives 7.1 × 10⁻⁹ per second, which is 296 times larger. The time needed to build up a given strain by steady creep would be overestimated by the same factor. The direction of this error follows from convexity. Its size belongs to these parameters and this pair of stresses.

## 2. Strain rate as the controlled quantity

The symbols carried over are the steady strain rate r, the stress magnitude σ, the scaled stress x = ασ and the thermal energy τ = k_B T. Garofalo's law is r = A (sinh x)ⁿ exp(−Q/τ), with A, α, n and Q positive and independent of stress and temperature. Its local exponent at fixed temperature, m = (∂ ln r/∂ ln σ)_T, was found to be n x coth x. It tends to n for x ≪ 1 and to n x for x ≫ 1. The example keeps n = 5, α = 0.06 per MPa, A = 1000 per second, Q = 0.6 eV and T = 353 K.

The first derivation treated the rate as a function of stress, as in a test under a held load. One can instead impose the strain rate and measure the stress at which flow becomes steady. The second derivation starts from that side. Define the dimensionless quantity

s = [(r/A) exp(Q/τ)]^(1/n).

It is a scaled rate, corrected for temperature. Dividing Garofalo's law by A exp(−Q/τ) and taking the positive nth root gives

sinh x = s.

To solve for x, insert the definition of sinh and set w = eˣ. Then w − 1/w = 2s, and multiplication by w gives

w² − 2sw − 1 = 0.

The roots are s ± √(1 + s²). The lower sign gives a negative number, which cannot equal eˣ. Keeping the upper sign and taking the logarithm yields

x = ln[s + √(1 + s²)] = arsinh s, σ = x/α.

This expresses the flow stress in terms of the imposed rate. Its logarithmic slope is the strain-rate sensitivity,

q = (∂ ln σ/∂ ln r)_T.

Two derivatives are needed. First, the logarithm of the definition of s is

ln s = (ln r − ln A + Q/τ)/n.

At fixed temperature this gives d ln s = (1/n) d ln r. Second, differentiating arsinh s with the chain rule gives

dx/ds = [1 + s/√(1 + s²)]/[s + √(1 + s²)].

The numerator equals [√(1 + s²) + s]/√(1 + s²). Its bracket cancels the denominator, leaving

dx/ds = 1/√(1 + s²).

Since σ is proportional to x, d ln σ = dx/x. Also ds = s d ln s. Combining these relations,

q = (s/x)(dx/ds)(1/n) = s/[n √(1 + s²) arsinh s].

At fixed temperature, σ(r) is the inverse function of r(σ). For σ > 0 the rate rises strictly with stress and its slope is not zero, so the logarithmic slopes are reciprocals, m = 1/q. Therefore

m = n √(1 + s²) arsinh s/s.

Finally, s = sinh x gives √(1 + s²) = cosh x, with the positive root because cosh x is positive. Substitution returns

m = n x cosh x/sinh x = n x coth x.

The numbers at 20 MPa illustrate this route. The rate there is 2.128 × 10⁻⁵ per second, so r/A = 2.128 × 10⁻⁸. With Q/τ = 0.6/0.03042 = 19.72, the exponential factor is about 3.68 × 10⁸. Their product is about 7.8, whose fifth root is s = 1.51. Then √(1 + s²) = 1.81 and arsinh s = 1.20, so m = 5 × 1.81 × 1.20/1.51 = 7.2. The sensitivity is q = 1/7.2 = 0.14. Raising the imposed rate by 1 percent raises the steady stress by about 0.14 percent.

The limits can now be read in terms of rate. For s ≪ 1, arsinh s = s − s³/6 + … and √(1 + s²) = 1 + s²/2 + …. Their product divided by s is 1 + s²/3 to second order, so m → n. The stress then follows σ ∝ r^(1/n), which is the power law turned around.

For s ≫ 1, √(1 + s²) approaches s, and arsinh s approaches ln(2s). Hence

m → n ln(2s) = ln(r/A) + Q/τ + n ln 2.

The stress in the same limit is

σ → [ln(r/A) + Q/τ + n ln 2]/(nα).

The stress rises with the logarithm of the rate, which is exponential creep seen from the other side. Each increase of the rate by a factor e adds 1/(nα) = 1/(5 × 0.06) = 3.3 MPa in this limit. The example is close to it between 30 and 40 MPa. The rate rises there by a factor of 22, whose natural logarithm is 3.1, and 10 MPa divided by 3.1 is 3.2 MPa.

This stress increment is related to the apparent activation volume, defined by

V = τ (∂ ln r/∂σ)_T.

Because d ln σ = dσ/σ, the derivative here is m/σ. Inserting m = nασ coth x gives

V = τm/σ = nατ coth x.

At low stress coth x → 1/x, and V → nτ/σ. At high stress V tends to the constant nατ. A constant apparent activation volume is thus another mark of the exponential regime.

To express V in cubic angstrom, use 1 eV per cubic angstrom = 1.602 × 10⁵ MPa. The high-stress limit is 5 × 0.06 × 0.03042 × 1.602 × 10⁵ = 1462 Å³. The value is 5019 Å³ at 5 MPa, 1754 Å³ at 20 MPa and 1486 Å³ at 40 MPa. These are slopes of the rate law multiplied by τ. The fall with stress follows from coth x, and the law alone does not identify V with the volume of any moving defect.

The two derivations share the rate law, a positive stress, a fixed temperature and constant parameters. They differ in what else they need. The first needs a rate that is positive and differentiable with respect to stress. It would still define a local slope if the curve had a maximum. The second also needs a one-to-one relation between stress and rate, at least near the stress considered, with a nonzero slope there, so that a local inverse exists and its slope is the reciprocal. Garofalo's law meets these conditions for σ > 0.

They also ask for different data. At a known stress, n x coth x requires n and α. At a known rate, the formula in s requires n, A, Q and the temperature. It follows that, at fixed stress, m does not depend on temperature in this model. At fixed rate, heating lowers Q/τ and hence s and x, and m falls because it increases with x. A comparison of exponents at two temperatures must therefore say whether stress or rate was held fixed.

The experimental assumptions differ as well. The first route takes the strain rate under each held stress to be steady. The second takes the stress at each imposed rate to have reached its steady value. If the microstructure is still changing, the two experiments need not sample the same state, and the reciprocal relation between their measured slopes is no longer assured.

Real tests use finite steps. Integrating d ln r = m d ln σ at fixed temperature and dividing by the width of the interval gives

m̄ = ln(r₂/r₁)/ln(σ₂/σ₁),

where m̄ is the average of m over ln σ. From 5 to 40 MPa, the rates give m̄ = 14.438/2.0794 = 6.94, although m runs from 5.15 to 12.20 over that range. From 20 to 22 MPa the average is 7.40, slightly above the local value 7.20 at the lower end.

If the temperature also changes, another term appears. The derivative of −Q/τ with respect to T is Q/(τT), so

d ln r = m d ln σ + (Q/τ) dT/T.

Suppose that the test at 22 MPa is 1 K hotter than the one at 20 MPa. To first order in the drift, the apparent exponent is raised by

(Q/τ)(ΔT/T)/ln(σ₂/σ₁) = 19.72 × (1/353)/0.0953 = 0.59.

The rates themselves give 7.985 in place of 7.400, a rise of 0.585, in agreement. The shift is large because the stress step is small and the activation energy is about 20 times τ. It is computed with α constant. If α rose by 0.15 percent per kelvin, the apparent exponent would rise by about a further 0.12. For a rise of 0.5 percent per kelvin, the further shift would be about 0.4. With the rate imposed instead, setting d ln r = 0 gives d ln σ = −(Q/τ)(dT/T)/m. At 20 MPa, 1 K of heating lowers the flow stress by about 0.8 percent.

Heating by the plastic work itself can be estimated for a slab of thickness L whose two faces are held at the same temperature. Let h = σr be the work per unit volume and time, all taken to become heat, and let κ be the thermal conductivity. The steady heat equation is κ d²θ/dz² = −h, where θ is the temperature rise and z the distance from one face. With θ = 0 at z = 0 and z = L, two integrations give θ = hz(L − z)/(2κ). At the middle, z = L/2, the rise is hL²/(8κ).

For L = 200 μm, a rough κ of 50 W/(m K) and σ = 40 MPa, h = 4.0 × 10⁷ × 1.325 × 10⁻² = 5.3 × 10⁵ W/m³. The rise is 5.3 × 10⁻⁵ K. Under these cooling conditions self-heating is negligible beside a drift of 1 K.

A second flow mechanism has a larger effect at low stress. Atoms diffusing along grain boundaries can produce a creep rate linear in stress, estimated by

r_d = K (σΩ/τ) bD/d³.

Here K is a numerical factor, Ω the atomic volume, b the boundary width, D the boundary diffusivity and d the grain size. Rough inputs for tin are K = 50, Ω = 27 Å³, b = 5 Å and D = 5 × 10⁻⁸ cm²/s, with a coarse grain of 200 μm. They give 1.7 × 10⁻¹⁰ per second at 2 MPa. The Garofalo rate at that stress is 6.8 × 10⁻¹¹ per second, so diffusion creep is the faster of the two.

If the mechanisms act independently, their rates add. The logarithmic slope of the sum is σ times its derivative, divided by the sum. Since σ dr/dσ = mr and σ dr_d/dσ = r_d,

m_total = (m r + r_d)/(r + r_d).

This is a mean of m and 1 weighted by the rates. At 2 MPa it is (5.02 × 0.68 + 1.73)/(0.68 + 1.73) = 2.1, although the Garofalo term alone has m = 5.02. At 5 MPa the total exponent is 4.91, and at 20 MPa the diffusion term leaves 7.20 unchanged to the digits given. With these rough inputs the two rates are equal at about 2.5 MPa. The power law with exponent n is the low-stress limit of Garofalo's term. In this estimate it is not the low-stress limit of the total creep rate.

This addition also separates the derivations. Differentiation with respect to stress handles the sum term by term. The inverse route still holds, because the summed rate rises strictly with stress, but sinh x = s no longer solves for the stress exactly. With the summed rate inserted, the formula in s gives 5.04 at 2 MPa, where the total exponent is 2.14. At 20 MPa, where diffusion creep is a minor part of the rate, the error is below 0.01 percent.

The parameters describe a rough tin-silver solder regime, in which 353 K is roughly 0.7 of the melting temperature in kelvin. The point at 40 MPa is far from ordinary slow creep: at 1.3 × 10⁻² per second, a strain of 1 percent takes less than a second. It may also be near the strength of a real joint, which depends on alloy, temperature and strain rate, and damage may then intervene. The point serves only to show the trend of the law. Real joints also break the assumption of a fixed, uniform microstructure. Their grains may be few and coarse, which makes the grain-boundary estimate uncertain, or finer than assumed. Because r_d varies as d⁻³, a grain of 20 μm would raise it a thousandfold, to about 9 × 10⁻⁷ per second at 10 MPa. That exceeds the Garofalo rate of 2.8 × 10⁻⁷ per second and would bring the total exponent there from about 5.6 down to about 2.1.

The parameter α may change too, for example if it follows a temperature-dependent elastic modulus. At fixed temperature this does not alter the derivation, but the right value of α must be used. An increase of 10 percent at 20 MPa raises m from 7.20 to 7.61. The first-order estimate from d ln m/d ln x = 0.56 is a rise of 5.6 percent, and the full change is 5.8 percent. If α varied with stress, dx/x would no longer equal d ln σ, and both derivations would need an additional factor d ln x/d ln σ = 1 + d ln α/d ln σ. The numerical output below lists the values for the example.

Values computed for the example and the checks

```
INPUTS (round, rough tin-silver solder regime)
n = 5, alpha = 0.06 1/MPa
A = 1000 1/s, Q = 0.60 eV
T = 353 K, kB*T = 0.03042 eV
TABLE: stress MPa | x | rate 1/s | local exponent
   2 | 0.12 | 6.838e-11 | 5.024
   5 | 0.30 | 7.110e-09 | 5.149
  10 | 0.60 | 2.840e-07 | 5.586
  20 | 1.20 | 2.128e-05 | 7.197
  30 | 1.80 | 5.986e-04 | 9.506
  40 | 2.40 | 1.325e-02 | 12.199
mean exponent, 5 to 40 MPa: 6.943
STRESS WHERE A LIMIT IS OFF BY 10 PERCENT
power law, rate: 5.65 MPa
power law, exponent: 9.22 MPa
exponential law, rate: 32.25 MPa
exponential law, exponent: 25.37 MPa
APPARENT ACTIVATION VOLUME
at 5 MPa: 5019 angstrom^3
at 20 MPa: 1754 angstrom^3
at 40 MPa: 1486 angstrom^3
high-stress limit: 1462 angstrom^3
TANGENT POWER LAW FROM 30 MPa USED AT 5 MPa
true rate: 7.110e-09 1/s
extrapolated rate: 2.401e-11 1/s
true / extrapolated: 296
NEGLECTED: GRAIN-BOUNDARY DIFFUSION CREEP (rough data)
prefactor 50, grain size 200 um
atomic volume 27 angstrom^3, boundary width 5 angstrom
boundary diffusivity 5e-08 cm2/s
2 MPa: diffusion rate 1.73e-10 1/s, total exponent 2.139
5 MPa: diffusion rate 4.33e-10 1/s, total exponent 4.911
20 MPa: diffusion rate 1.73e-09 1/s, total exponent 7.197
equal rates at 2.52 MPa
NEGLECTED: HEATING, DRIFT, CHANGE OF ALPHA
slab 200 um, conductivity 50 W/(m K)
heating at 40 MPa: 5.3e-05 K
exponent from 20 and 22 MPa, same T: 7.400
same, second test 1 K hotter: 7.985
d ln(exponent)/d ln(x) at 20 MPa: 0.561
exponent at 20 MPa, alpha up 10 percent: 7.614
```
